**Two Dirac points from a rigid slide of Bernal bilayer graphene**

A slide \(\mathbf u\) adds \(w=-i\beta(u_x+iu_y)\) to the A1–B2 element, giving \(h=w-(P^*)^2/\gamma_1\) with \(P=\hbar v(q_x+iq_y)\). Here \(\gamma_1\) is the dimer coupling, \(\mathbf q\) is measured from the zone corner, and \(\beta\) is the linear response of the interlayer hopping sum. The program asserts the symmetry zeros and linear form of the interlayer elements, and compares \(\gamma_1\) and \(\beta\) with Fourier integrals. It also asserts the order of the errors in the two-band reduction, the Dirac positions and velocity without warping, and the number of touchings at sample values on either side of the warping bounds. For a 0.005 nm slide along \(+y\), the output gives \(w=13.8\) meV and a Dirac separation of 0.238 nm\(^{-1}\). The independent four-band lattice search finds four touchings before the slide and two after it, each of the two with winding \(-1\). In the lattice model the individual points are displaced, mostly by warping, by about 14% of their predicted distance from the corner, while their separation hardly changes.

## Verification by program

```python
# RESULT UNDER TEST: a rigid slide u of layer 2 in Bernal bilayer graphene adds
# a constant w = -i*beta*(ux + i*uy) to the (A1,B2) element of the two-band model,
#   h(q) = w - conj(P)**2/gamma1,   P = hbar*v*(qx + i*qy),
# so the parabolic touching splits into two Dirac points conj(P)=+-sqrt(gamma1*w)
# if trigonal warping s*(qx + i*qy) is neglected.
# gamma1: dimer coupling at K; alpha: slide-induced A1-A2 (= B1-B2) coupling;
# q: wavevector from K in 1/nm; energies in eV; lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, fsolve
from scipy.special import j0

# Rough typical parameters in the regime of bilayer graphene
a, c, rho = 0.246, 0.335, 0.045
gamma0, V_sigma = 2.7, 0.48
bond = a / np.sqrt(3)
tau = np.array([0.0, bond])
K = np.array([4 * np.pi / (3 * a), 0.0])
Kabs = K[0]
hv = np.sqrt(3) * a * gamma0 / 2
cells = np.array([[a * (i + j / 2), a * j * np.sqrt(3) / 2]
                  for i in range(-9, 10) for j in range(-9, 10)])
neighbours = np.array([[0, bond], [a / 2, -bond / 2], [-a / 2, -bond / 2]])


def hop(r2):
    R = np.sqrt(r2 + c * c)
    cos2 = c * c / R**2
    return (V_sigma * cos2 * np.exp(-(R - c) / rho)
            - gamma0 * (1 - cos2) * np.exp(-(R - bond) / rho))


def F(k, d):
    r = cells + d
    return np.sum(np.exp(1j * (r @ k)) * hop(np.sum(r * r, axis=1)))


def four_band(Pc_1, dimer, same, direct):
    # order A1, B1, A2, B2; Pc_1 is the A-B element inside each layer
    H = np.zeros((4, 4), complex)
    H[0, 1] = H[2, 3] = Pc_1
    H[1, 2] = dimer
    H[0, 2] = H[1, 3] = same
    H[0, 3] = direct
    return H + H.conj().T


def lattice_model(u):
    shifts = [cells + u, cells + tau + u, cells + 2 * tau + u]
    amps = [hop(np.sum(r * r, axis=1)) for r in shifts]

    def H(q):
        k = K + np.asarray(q)
        T = [np.sum(np.exp(1j * (r @ k)) * t) for r, t in zip(shifts, amps)]
        return four_band(-gamma0 * np.sum(np.exp(1j * (neighbours @ k))), *T)
    return H


def mid_gap(H, q):
    E = np.linalg.eigvalsh(H(q))
    return E[2] - E[1]


def touching(H, start):
    start = np.asarray(start, float)
    simplex = np.array([start, start + [0.01, 0.002], start + [-0.003, 0.01]])
    res = minimize(lambda q: mid_gap(H, q)**2, start, method="Nelder-Mead",
                   options=dict(initial_simplex=simplex, xatol=1e-9,
                                fatol=1e-18, maxiter=400))
    return res.x, mid_gap(H, res.x)


def all_touchings(H):
    found = []
    for x in np.linspace(-0.15, 0.15, 7):
        for y in np.linspace(-0.15, 0.15, 7):
            q, gap = touching(H, [x, y])
            if gap < 1e-6 and np.hypot(*q) < 0.3:
                if all(np.hypot(*(q - p)) > 1e-3 for p in found):
                    found.append(q)
    return found


# --- Interlayer elements at K: symmetry zeros and linear response to slide
gamma1 = F(K, np.zeros(2)).real
assert gamma1 > 0 and abs(F(K, np.zeros(2)).imag) < 1e-9
assert abs(F(K, tau)) < 1e-9 and abs(F(K, 2 * tau)) < 1e-9
step = 1e-5
ex, ey = np.eye(2)
beta_c = 1j * (F(K, 2 * tau + step * ex) - F(K, 2 * tau - step * ex)) / (2 * step)
beta = beta_c.real
assert abs(beta_c.imag) < 1e-5 * beta
for angle in (0.3, 1.2, 2.9, 4.4):
    u = 1e-5 * np.array([np.cos(angle), np.sin(angle)])
    U = u[0] + 1j * u[1]
    assert abs(F(K, 2 * tau + u) + 1j * beta * U) < 1e-3 * beta * abs(U)
    assert abs(F(K, tau + u) + 1j * beta * np.conj(U)) < 1e-3 * beta * abs(U)

# Independent Fourier road for gamma1 and beta
area = np.sqrt(3) * a * a / 2


def hop_fourier(k):
    return 2 * np.pi / area * quad(lambda r: r * hop(r * r) * j0(k * r), 0, 2.5,
                                   limit=400, epsabs=1e-12)[0]


t1, t2 = hop_fourier(Kabs), hop_fourier(2 * Kabs)
assert abs(3 * (t1 + t2) / gamma1 - 1) < 0.01
assert abs(1.5 * Kabs * (t1 - 2 * t2) / beta - 1) < 0.01
beta_first_star = gamma1 * Kabs / 2
assert abs(beta_first_star / beta - 1) < 0.1

# Warping coefficient and its angular form; intralayer Dirac expansion
dq = 1e-4
sx = (F(K + dq * ex, 2 * tau) - F(K - dq * ex, 2 * tau)) / (2 * dq)
sy = (F(K + dq * ey, 2 * tau) - F(K - dq * ey, 2 * tau)) / (2 * dq)
s = sx.real
assert abs(sx.imag) < 1e-4 * abs(s) and abs(sy - 1j * s) < 1e-4 * abs(s)
s4y = (F(K + dq * ey, tau) - F(K - dq * ey, tau)) / (2 * dq)
assert abs(s4y + 1j * s) < 1e-4 * abs(s)
q_test = np.array([0.001, 0.0007])
intra = -gamma0 * np.sum(np.exp(1j * (neighbours @ (K + q_test))))
assert abs(intra - hv * (q_test[0] - 1j * q_test[1])) < 1e-3 * abs(intra)


# --- Elimination of the dimer pair: order of the neglected terms
def reduction_errors(eps):
    w = gamma1 * eps**2 * np.exp(0.4j)
    alpha = -1j * beta * np.conj(w / (-1j * beta))
    P = 0.8 * gamma1 * eps * np.exp(1.1j)
    E = np.linalg.eigvalsh(four_band(np.conj(P), gamma1, alpha, w))[1:3]
    h = abs(w - np.conj(P)**2 / gamma1)
    two = np.array([-h, h])
    shift = -2 / gamma1 * (np.conj(alpha) * np.conj(P)).real
    return np.max(abs(E - two)), np.max(abs(E - two - shift))


big, small = reduction_errors(0.04), reduction_errors(0.02)
order_bare = np.log2(big[0] / small[0])
order_shift = np.log2(big[1] / small[1])
assert 2.7 < order_bare < 3.3 and 3.7 < order_shift < 4.3


# --- Dirac points of the four-band continuum model without warping
def continuum_case(length, angle):
    U = length * np.exp(1j * angle)
    w, alpha = -1j * beta * U, -1j * beta * np.conj(U)

    def H(q):
        return four_band(hv * (q[0] - 1j * q[1]), gamma1, alpha, w)
    Pc = np.sqrt(gamma1 * w)
    q0 = np.array([Pc.real, -Pc.imag]) / hv
    errors = []
    for sign in (1, -1):
        q, gap = touching(H, sign * q0)
        assert gap < 1e-6
        errors.append(np.hypot(*(q - sign * q0)) / np.hypot(*q0))
    q, _ = touching(H, q0)
    energy = np.mean(np.linalg.eigvalsh(H(q))[1:3])
    shift = -2 / gamma1 * (np.conj(alpha) * Pc).real
    d = 0.001 * q0 / np.hypot(*q0)
    slope = (mid_gap(H, q + d) + mid_gap(H, q - d)) / 0.004
    return (max(errors), energy / shift, slope / (2 * hv * np.sqrt(abs(w) / gamma1)),
            mid_gap(H, [0, 0]) / (2 * abs(w)))


coarse = continuum_case(0.005, 0.7)
fine = continuum_case(0.00125, 0.7)
assert coarse[0] < 0.05 and 3.3 < coarse[0] / fine[0] < 4.7
assert all(abs(x - 1) < 0.05 for x in fine[1:])

# --- Condition under which warping leaves only two touchings


def warped_count(Omega):
    Oc = np.conj(Omega)
    z = np.roots([1, 0, -2 * Oc, -1, Oc**2 - Omega])
    return int(np.sum(abs(np.conj(z)**2 - z - Omega) < 1e-7))


ring = np.exp(1j * (0.013 + np.linspace(0, 2 * np.pi, 60, endpoint=False)))
assert {warped_count(0.8 * z) for z in ring} == {2}
assert {warped_count(0.2 * z) for z in ring} == {4}
assert {warped_count(0.5 * z) for z in ring} == {2, 4}
w_threshold = 0.75 * gamma1 * (s / hv)**2

# --- Worked example: slide along +y
slide = 0.005
u = np.array([0.0, slide])
w = -1j * beta * (1j * slide)
alpha = -1j * beta * (-1j * slide)
w_lattice = abs(F(K, 2 * tau + u))
assert abs(w_lattice / abs(w) - 1) < 0.05 and abs(w) > w_threshold
Pc = np.sqrt(gamma1 * w)
q0 = np.array([Pc.real, -Pc.imag]) / hv
H_slid = lattice_model(u)
points_unslid = all_touchings(lattice_model(np.zeros(2)))
points = sorted(all_touchings(H_slid), key=lambda q: q[0])
assert len(points_unslid) == 4 and len(points) == 2
for angle in (0.4, -np.pi / 2):
    other = slide * np.array([np.cos(angle), np.sin(angle)])
    assert len(all_touchings(lattice_model(other))) == 2


def corrected(x):
    q = x[0] + 1j * x[1]
    A = alpha + s * np.conj(q)
    h = w + s * q - ((hv * np.conj(q))**2 + A**2) / gamma1
    return [h.real, h.imag]


refined, refined_E, lattice_E = [], [], []
for sign, exact in zip((-1, 1), points):
    x = fsolve(corrected, sign * q0)
    assert np.hypot(*(x - exact)) < 0.05 * np.hypot(*exact)
    qc = x[0] - 1j * x[1]
    refined.append(x)
    refined_E.append(-2 / gamma1 * (np.conj(alpha + s * qc) * hv * qc).real)
    lattice_E.append(np.mean(np.linalg.eigvalsh(H_slid(exact))[1:3]))
offset_refined = refined_E[1] - refined_E[0]
offset_lattice = lattice_E[1] - lattice_E[0]
assert abs(offset_refined / offset_lattice - 1) < 0.1
gap_K = mid_gap(H_slid, [0, 0])
assert abs(gap_K / (2 * abs(w)) - 1) < 0.1


def winding(center, radius):
    phases = []
    for angle in np.linspace(0, 2 * np.pi, 201):
        H = H_slid(center + radius * np.array([np.cos(angle), np.sin(angle)]))
        low, dim = [0, 3], [1, 2]
        eff = H[np.ix_(low, low)] - H[np.ix_(low, dim)] @ np.linalg.solve(
            H[np.ix_(dim, dim)], H[np.ix_(dim, low)])
        phases.append(np.angle(eff[0, 1]))
    phases = np.unwrap(phases)
    return int(round((phases[-1] - phases[0]) / (2 * np.pi)))


windings = [winding(p, 0.03) for p in points]
total_winding = winding(np.zeros(2), 0.25)
assert windings == [-1, -1] and total_winding == -2

hbar_eVs = const.hbar / const.e
v = hv * 1e-9 / hbar_eVs
mass = gamma1 * const.e * const.hbar**2 / (2 * (hv * const.e * 1e-9)**2) / const.m_e
kB = const.k / const.e
aw, qabs = abs(w), np.hypot(*q0)
print(f"lattice constant a = {a:.3f} nm, layer spacing = {c:.3f} nm")
print(f"hopping decay length = {rho:.3f} nm")
print(f"gamma0 = {gamma0:.2f} eV, V_sigma = {V_sigma:.2f} eV")
print(f"|K| = {Kabs:.3f} 1/nm")
print(f"hbar*v = {hv:.4f} eV nm, v = {v:.3e} m/s")
print(f"gamma1 from lattice sum = {1e3*gamma1:.2f} meV")
print(f"Fourier hopping at |K| = {1e3*t1:.2f} meV, at 2|K| = {1e3*t2:.3f} meV")
print(f"beta from lattice sum = {beta:.4f} eV/nm")
print(f"beta, first-star estimate = {beta_first_star:.4f} eV/nm")
print(f"parabolic mass = {mass:.4f} electron masses")
print(f"warping coefficient s = {s:.5f} eV nm, |s|/(hbar v) = {abs(s)/hv:.4f}")
print(f"error order, bare two-band energy = {order_bare:.2f} (power of eps)")
print(f"error order, with diagonal shift = {order_shift:.2f} (power of eps)")
print(f"no-warping position error, 0.005 nm slide = {100*coarse[0]:.2f} percent")
print(f"same, 0.00125 nm slide = {100*fine[0]:.2f} percent")
print(f"example slide along +y = {slide:.4f} nm")
print(f"w (linear formula) = {1e3*w.real:.3f} meV")
print(f"|w| (full lattice sum) = {1e3*w_lattice:.3f} meV")
print(f"Dirac points, simple formula: qx = +-{qabs:.4f} 1/nm")
print(f"Dirac separation, simple formula = {2*qabs:.4f} 1/nm")
print(f"Dirac velocity, simple formula = {2*v*np.sqrt(aw/gamma1):.3e} m/s")
print(f"band separation at K: formula {2e3*aw:.2f}, lattice {1e3*gap_K:.2f} meV")
print(f"lattice touchings near K: unslid {len(points_unslid)}, slid {len(points)}")
print(f"lattice Dirac qx = {points[0][0]:.4f} and {points[1][0]:.4f} 1/nm")
print(f"lattice Dirac separation = {points[1][0]-points[0][0]:.4f} 1/nm")
print(f"corrected two-band qx = {refined[0][0]:.4f} and {refined[1][0]:.4f} 1/nm")
print(f"windings = {windings[0]}, {windings[1]}; large circle = {total_winding}")
print(f"lattice Dirac energies = {1e3*lattice_E[0]:.2f}, {1e3*lattice_E[1]:.2f} meV")
print(f"energy offset: corrected {1e3*offset_refined:.2f},"
      f" lattice {1e3*offset_lattice:.2f} meV")
print(f"warping energy |s| q0 = {1e3*abs(s)*qabs:.2f} meV,"
      f" ratio to |w| = {abs(s)*qabs/aw:.3f}")
print(f"A1-A2 slide coupling |alpha| = {1e3*abs(alpha):.2f} meV")
print(f"|w|/gamma1 = {aw/gamma1:.4f}, eps = {np.sqrt(aw/gamma1):.4f}")
print(f"|w| above which two points are assured = {1e3*w_threshold:.3f} meV")
print(f"corresponding slide = {w_threshold/beta:.6f} nm")
print(f"thermal energy: 300 K {300e3*kB:.2f} meV, 10 K {10e3*kB:.3f} meV")
print(f"temperature with kT = |w|: {aw/kB:.1f} K")
print("all good")
```

It prints:

```
lattice constant a = 0.246 nm, layer spacing = 0.335 nm
hopping decay length = 0.045 nm
gamma0 = 2.70 eV, V_sigma = 0.48 eV
|K| = 17.028 1/nm
hbar*v = 0.5752 eV nm, v = 8.739e+05 m/s
gamma1 from lattice sum = 339.00 meV
Fourier hopping at |K| = 111.29 meV, at 2|K| = 1.582 meV
beta from lattice sum = 2.7601 eV/nm
beta, first-star estimate = 2.8861 eV/nm
parabolic mass = 0.0390 electron masses
warping coefficient s = -0.03324 eV nm, |s|/(hbar v) = 0.0578
error order, bare two-band energy = 3.02 (power of eps)
error order, with diagonal shift = 4.05 (power of eps)
no-warping position error, 0.005 nm slide = 2.00 percent
same, 0.00125 nm slide = 0.51 percent
example slide along +y = 0.0050 nm
w (linear formula) = 13.801 meV
|w| (full lattice sum) = 14.107 meV
Dirac points, simple formula: qx = +-0.1189 1/nm
Dirac separation, simple formula = 0.2378 1/nm
Dirac velocity, simple formula = 3.527e+05 m/s
band separation at K: formula 27.60, lattice 27.10 meV
lattice touchings near K: unslid 4, slid 2
lattice Dirac qx = -0.1361 and 0.1021 1/nm
lattice Dirac separation = 0.2382 1/nm
corrected two-band qx = -0.1361 and 0.0994 1/nm
windings = -1, -1; large circle = -2
lattice Dirac energies = -3.84, 5.70 meV
energy offset: corrected 10.05, lattice 9.54 meV
warping energy |s| q0 = 3.95 meV, ratio to |w| = 0.286
A1-A2 slide coupling |alpha| = 13.80 meV
|w|/gamma1 = 0.0407, eps = 0.2018
|w| above which two points are assured = 0.849 meV
corresponding slide = 0.000308 nm
thermal energy: 300 K 25.85 meV, 10 K 0.862 meV
temperature with kT = |w|: 160.1 K
all good
```
